# Thickness Roughness and the Weakening of Symmetry Filtering in Tunnel Barriers: a numerical check

```python
# Result under test: for transmissions T = A exp(-2 kappa d) and a Gaussian
# thickness d (mean d0, standard deviation sigma),
#   <T> = T(d0) exp(2 kappa^2 sigma^2),
# so the ratio slow/fast is multiplied by exp(-2 (kf^2 - ks^2) sigma^2) < 1.
# ks, kf: amplitude decay constants of the slow and fast symmetry channels.
# "Weakening" means (ratio with roughness) / (ratio of the flat barrier).
# Lengths are in nm and energies in eV unless a label says otherwise.
# The two-band formulas work internally in atomic units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ndtr
from scipy.stats import gamma

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
boltzmann = const.k / const.e

# Rough inputs in the regime of a thin AlN barrier
gap, mass, depth = 6.2, 0.3, 3.0       # depth: Fermi level below conduction edge
d0, sigma = 1.25, 0.15
kf, kf_alternative = 5.0, 7.0          # chosen model values, 1/nm
step, lattice_a = 0.25, 0.31           # bilayer height, in-plane lattice constant
electrode_k = 10.0                     # electrode wave number, 1/nm
temperature, bias = 300.0, 0.1         # K, V
polarization = 0.08                    # C/m^2
screening, permittivity = 0.05, 9.0    # metal screening length, relative constant
breakdown = 10.0                       # MV/cm
spin_orbit = 0.02                      # eV
valence_distance = gap - depth


def slow_law(energy):
    """Two-band decay constant; energy is measured from the Fermi level."""
    phi = (depth - energy) / hartree
    return np.sqrt(2 * mass * phi * (1 - phi * hartree / gap)) / bohr


def fast_law(energy):
    """Decay constant anchored to the valence edge, equal to kf at zero."""
    return kf * np.sqrt(1 + energy / valence_distance)


ks = float(slow_law(0.0))

# Two-band model: band-edge mass, and energy at imaginary wave number
coupling = np.sqrt(gap / hartree / (2 * mass))


def two_band(wave_number):
    off = coupling * wave_number
    return np.linalg.eigvals(np.array([[0, off], [off, -gap / hartree]], complex))


small_k = 1e-3
assert np.isclose(max(two_band(small_k).real), small_k**2 / (2 * mass), rtol=1e-4)
assert min(abs(two_band(1j * ks * bohr) * hartree + depth)) < 1e-8


def thickness_grid(center, width, span=12, points=801):
    d = np.linspace(center - span * width, center + span * width, points)
    w = np.exp(-((d - center) ** 2) / (2 * width**2))
    return d, w / w.sum()


def average(kappa, center=d0, width=sigma):
    d, w = thickness_grid(center, width)
    return float(w @ np.exp(-2 * kappa * d))


def weakening_formula(fast, width=sigma):
    return np.exp(-2 * (fast**2 - ks**2) * width**2)


# Gaussian average and the thickness at which the current is centred
for kappa in (1.0, ks, kf, kf_alternative):
    for width in (0.05, sigma, 0.3):
        d, w = thickness_grid(d0, width)
        weight = w * np.exp(-2 * kappa * d)
        predicted = np.exp(-2 * kappa * d0 + 2 * kappa**2 * width**2)
        assert np.isclose(weight.sum(), predicted, rtol=1e-8)
        centre = weight @ d / weight.sum()
        assert np.isclose(centre, d0 - 2 * kappa * width**2, atol=1e-8)

# Ratio, equivalent thickness loss, and roughness that halves the ratio
T_slow, T_fast = np.exp(-2 * ks * d0), np.exp(-2 * kf * d0)
mean_slow, mean_fast = average(ks), average(kf)
R_flat, R_rough = T_slow / T_fast, mean_slow / mean_fast
weakening = R_rough / R_flat
assert np.isclose(weakening, weakening_formula(kf), rtol=1e-8)
loss = (kf + ks) * sigma**2
assert np.isclose(R_rough, np.exp(2 * (kf - ks) * (d0 - loss)), rtol=1e-8)
sigma_half = brentq(
    lambda s: average(ks, d0, s) / average(kf, d0, s) / R_flat - 0.5, 0.02, 0.3)
assert np.isclose(sigma_half, np.sqrt(np.log(2) / (2 * (kf**2 - ks**2))), rtol=1e-6)

# Cut at zero thickness, in a case where the cut matters
thin, wide = 0.5, 0.3


def cut_average(kappa):
    def integrand(d):
        return np.exp(-2 * kappa * d - (d - thin) ** 2 / (2 * wide**2))
    norm = quad(lambda d: np.exp(-((d - thin) ** 2) / (2 * wide**2)), 0, 5)[0]
    return quad(integrand, 0, 5)[0] / norm


for kappa in (ks, kf):
    factor = ndtr(thin / wide - 2 * kappa * wide) / ndtr(thin / wide)
    uncut = np.exp(-2 * kappa * thin + 2 * kappa**2 * wide**2)
    assert np.isclose(cut_average(kappa), uncut * factor, rtol=1e-6)
assert cut_average(ks) / cut_average(kf) > 1
assert average(ks, thin, wide) / average(kf, thin, wide) < 1
negative_tail = ndtr(-(d0 / sigma - 2 * kf * sigma))


# Any thickness distribution: log enhancement rises with kappa
def log_gain(values, probability, kappa):
    mean = probability @ values
    return np.log(probability @ np.exp(-2 * kappa * (values - mean)))


uniform_d = np.linspace(0.7, 1.8, 400)
gamma_d = np.linspace(0.001, 8, 4000)
gamma_p = gamma.pdf(gamma_d, 4, scale=0.3)
gamma_p /= gamma_p.sum()
cases = [(uniform_d, np.full(400, 1 / 400)), (gamma_d, gamma_p),
         (np.array([0.8, 2.0]), np.array([0.9, 0.1])),
         (np.array([0.8, 2.0]), np.array([0.1, 0.9]))]
for values, probability in cases:
    gains = [log_gain(values, probability, q) for q in np.linspace(0, 8, 60)]
    assert np.all(np.diff(gains) > 0)
    h, q = 1e-3, 3.0
    curvature = (log_gain(values, probability, q + h)
                 - 2 * log_gain(values, probability, q)
                 + log_gain(values, probability, q - h)) / h**2
    tilted = probability * np.exp(-2 * q * values)
    tilted /= tilted.sum()
    variance = tilted @ values**2 - (tilted @ values) ** 2
    assert np.isclose(curvature, 4 * variance, rtol=1e-3, atol=1e-7)


# Neglected effect: full wave matching at a rectangular barrier, equal masses
def matched_transmission(kappa, thickness):
    thickness = np.atleast_1d(thickness)
    decay = np.exp(-kappa * thickness)
    ik = 1j * electrode_k
    m = np.zeros((len(thickness), 4, 4), complex)  # unknowns r, a, b, t
    m[:, 0, 0], m[:, 0, 1], m[:, 0, 2] = 1, -1, -decay
    m[:, 1, 0], m[:, 1, 1], m[:, 1, 2] = -ik, kappa, -kappa * decay
    m[:, 2, 1], m[:, 2, 2], m[:, 2, 3] = decay, 1, -1
    m[:, 3, 1], m[:, 3, 2], m[:, 3, 3] = -kappa * decay, kappa, -ik
    rhs = np.zeros((len(thickness), 4, 1), complex)
    rhs[:, 0, 0], rhs[:, 1, 0] = -1, -ik
    return abs(np.linalg.solve(m, rhs)[:, 3, 0]) ** 2


d_phys, w_phys = thickness_grid(d0, sigma, span=8, points=401)
assert d_phys[0] > 0


def model_weakening(slow, fast):
    """slow and fast are functions of an array of thicknesses."""
    flat = slow(np.array([d0]))[0] / fast(np.array([d0]))[0]
    return (w_phys @ slow(d_phys)) / (w_phys @ fast(d_phys)) / flat


for kappa in (ks, kf):
    A = 16 * electrode_k**2 * kappa**2 / (electrode_k**2 + kappa**2) ** 2
    assert np.isclose(w_phys @ matched_transmission(kappa, d_phys),
                      A * average(kappa), rtol=0.01)
weak_matching = model_weakening(lambda d: matched_transmission(ks, d),
                                lambda d: matched_transmission(kf, d))
assert abs(weak_matching / weakening - 1) < 0.01

# Other thickness distributions with the same mean and sigma: three levels one
# atomic step apart, without deviations of two steps, and a skewed distribution.
# The missing two-step deviations, not the steps, raise the three-level factor.
side = sigma**2 / (2 * step**2)
step_d = d0 + step * np.array([-1, 0, 1])
step_p = np.array([side, 1 - 2 * side, side])
weak_steps = np.exp(log_gain(step_d, step_p, ks) - log_gain(step_d, step_p, kf))
skew_d = np.linspace(0.05, 3.5, 4000)
skew_p = gamma.pdf(skew_d, (d0 / sigma) ** 2, scale=sigma**2 / d0)
skew_p /= skew_p.sum()
weak_skew = np.exp(log_gain(skew_d, skew_p, ks) - log_gain(skew_d, skew_p, kf))
assert weak_steps < 1 and weak_skew < 1


# Neglected effect: sum over in-plane momentum with isotropic dispersion
def momentum_sum(kappa, d):
    return np.exp(-2 * kappa * d) * (kappa / (2 * d) + 1 / (4 * d**2)) / (2 * np.pi)


def momentum_moment(kappa, power):
    # the common factor exp(-2 kappa d0) is taken out of the integrand
    return quad(lambda k: k**power / (2 * np.pi)
                * np.exp(-2 * d0 * (np.hypot(kappa, k) - kappa)), 0, 40,
                limit=200)[0]


for kappa in (ks, kf):
    assert np.isclose(momentum_moment(kappa, 1) * np.exp(-2 * kappa * d0),
                      momentum_sum(kappa, d0), rtol=1e-6)
weak_momentum = model_weakening(lambda d: momentum_sum(ks, d),
                                lambda d: momentum_sum(kf, d))
k_squared = momentum_moment(ks, 3) / momentum_moment(ks, 1)
lateral_length = 1 / np.sqrt(k_squared)

# Neglected effect: polarization field between short-circuited equal metals
source = polarization / const.epsilon_0 * 1e-9  # V/nm


def polarization_drop(d):
    return 2 * screening * source * d / (d + 2 * screening * permittivity)


# unknowns: left interface potential, right interface potential, barrier slope
electrostatics = np.array([[-1, 1, -d0],
                           [-1 / screening, 0, permittivity],
                           [0, 1 / screening, permittivity]])
slope = np.linalg.solve(electrostatics, np.array([0, source, source]))[2]
assert np.isclose(slope * d0, polarization_drop(d0), rtol=1e-10)

# Temperature, bias and field together
energy = np.linspace(-0.7, 0.7, 281)
kT = boltzmann * temperature
window = expit((bias / 2 - energy) / kT) - expit((-bias / 2 - energy) / kT)
nodes, node_weights = np.polynomial.legendre.leggauss(12)


def operating_current(law, thickness):
    drop = bias + polarization_drop(thickness)
    local = energy[None, :, None] - drop[:, None, None] * nodes / 2
    mean_kappa = (law(local) * node_weights / 2).sum(axis=-1)
    return np.exp(-2 * mean_kappa * thickness[:, None]) @ window


weak_operating = model_weakening(lambda d: operating_current(slow_law, d),
                                 lambda d: operating_current(fast_law, d))
assert abs(weak_operating / weakening - 1) < 0.05
thin_spot = d0 - 3 * sigma
field_mean = 10 * (bias + polarization_drop(d0)) / d0              # MV/cm
field_thin = 10 * (bias + polarization_drop(thin_spot)) / thin_spot
assert field_thin < breakdown
thermionic = np.exp(-depth / kT)
assert thermionic < 1e-6 * T_fast

# Low assumed leakage of the fast channel into the slow decay. Mixing of the p
# orbitals, set by the decay constant, can make it about ten times larger.
# The leak is held fixed here. A momentum-driven leak grows at thin places, so
# the fixed value overstates how far leakage masks the effect of roughness.
leak_momentum = k_squared / (2 * np.pi / lattice_a) ** 2
leak_spin = (np.sqrt(2) * spin_orbit / (3 * valence_distance)) ** 2
leak = leak_momentum + leak_spin

print(f"Gap {gap} eV, mass {mass} m_e, Fermi depth {depth} eV")
print(f"Mean thickness d0 = {d0} nm, roughness sigma = {sigma} nm")
print(f"Slow decay constant = {ks:.3f} 1/nm")
print(f"Fast decay constant (chosen) = {kf:.3f} 1/nm")
print(f"Flat transmission: slow {T_slow:.3e}, fast {T_fast:.3e}")
print(f"Rough transmission: slow {mean_slow:.3e}, fast {mean_fast:.3e}")
print(f"Enhancement: slow {mean_slow/T_slow:.3f}, fast {mean_fast/T_fast:.3f}")
print(f"Current-centred thickness, slow = {d0-2*ks*sigma**2:.3f} nm")
print(f"Current-centred thickness, fast = {d0-2*kf*sigma**2:.3f} nm")
print(f"Filtering ratio: flat {R_flat:.2f}, rough {R_rough:.2f}")
print(f"Weakening factor = {weakening:.4f}")
print(f"Equivalent thickness loss = {loss:.4f} nm = {10*loss:.3f} angstrom")
print(f"Sigma halving ratio = {sigma_half:.4f} nm = {10*sigma_half:.3f} angstrom")
for s in (0.05, 0.10, 0.20):
    value = average(ks, d0, s) / average(kf, d0, s) / R_flat
    print(f"Weakening at sigma {s:.2f} nm = {value:.4f}")
print(f"Fast-channel weight at negative thickness = {negative_tail:.1e}")
print("Weakening factor with one assumption changed:")
print(f"  wave matching, electrode k {electrode_k} 1/nm: {weak_matching:.4f}")
print(f"  only three thicknesses, spaced by {step} nm: {weak_steps:.4f}")
print(f"  step probability, each side: {side:.3f}")
print(f"  skewed (gamma) thickness: {weak_skew:.4f}")
print(f"  in-plane momentum: {weak_momentum:.4f}")
print(f"  {temperature:.0f} K, {bias} V and polarization: {weak_operating:.4f}")
print(f"Polarization input = {100*polarization:.1f} uC/cm2")
print(f"Metal screening length = {screening} nm, permittivity {permittivity}")
print(f"Polarization voltage drop at d0 = {polarization_drop(d0):.3f} V")
print(f"Field at d0 = {field_mean:.2f} MV/cm")
print(f"Field at d0 - 3 sigma = {field_thin:.2f} MV/cm")
print(f"Rough breakdown field (input) = {breakdown:.0f} MV/cm")
print(f"Thermionic factor = {thermionic:.1e}")
print(f"Lateral tunnelling length = {lateral_length:.3f} nm")
print(f"In-plane lattice constant (input) = {lattice_a} nm")
print(f"Spin-orbit splitting (input) = {spin_orbit} eV")
print(f"Low assumed leak, in-plane momentum = {leak_momentum:.1e}")
print(f"Low assumed leak, spin-orbit = {leak_spin:.1e}")
for fast in (kf, kf_alternative):
    flat = np.exp(2 * (fast - ks) * d0)
    rough = average(ks) / average(fast)
    assert np.isclose(rough / flat, weakening_formula(fast), rtol=1e-8)
    flat_leaky, rough_leaky = 1 / (1 / flat + leak), 1 / (1 / rough + leak)
    assert rough / flat < rough_leaky / flat_leaky < 1
    print(f"Fast decay {fast:.1f} 1/nm:")
    print(f"  pure ratio: flat {flat:.1f}, rough {rough:.1f}")
    print(f"  pure weakening = {rough/flat:.3f}")
    print(f"  leaky ratio: flat {flat_leaky:.1f}, rough {rough_leaky:.1f}")
    print(f"  leaky weakening, leak held fixed = {rough_leaky/flat_leaky:.3f}")
print("success")
```

Printed output:

```
Gap 6.2 eV, mass 0.3 m_e, Fermi depth 3.0 eV
Mean thickness d0 = 1.25 nm, roughness sigma = 0.15 nm
Slow decay constant = 3.492 1/nm
Fast decay constant (chosen) = 5.000 1/nm
Flat transmission: slow 1.618e-04, fast 3.727e-06
Rough transmission: slow 2.800e-04, fast 1.148e-05
Enhancement: slow 1.731, fast 3.080
Current-centred thickness, slow = 1.093 nm
Current-centred thickness, fast = 1.025 nm
Filtering ratio: flat 43.41, rough 24.39
Weakening factor = 0.5619
Equivalent thickness loss = 0.1911 nm = 1.911 angstrom
Sigma halving ratio = 0.1645 nm = 1.645 angstrom
Weakening at sigma 0.05 nm = 0.9380
Weakening at sigma 0.10 nm = 0.7740
Weakening at sigma 0.20 nm = 0.3589
Fast-channel weight at negative thickness = 4.1e-12
Weakening factor with one assumption changed:
  wave matching, electrode k 10.0 1/nm: 0.5621
  only three thicknesses, spaced by 0.25 nm: 0.5980
  step probability, each side: 0.180
  skewed (gamma) thickness: 0.6069
  in-plane momentum: 0.5250
  300 K, 0.1 V and polarization: 0.5620
Polarization input = 8.0 uC/cm2
Metal screening length = 0.05 nm, permittivity 9.0
Polarization voltage drop at d0 = 0.525 V
Field at d0 = 5.00 MV/cm
Field at d0 - 3 sigma = 6.56 MV/cm
Rough breakdown field (input) = 10 MV/cm
Thermionic factor = 4.0e-51
Lateral tunnelling length = 0.537 nm
In-plane lattice constant (input) = 0.31 nm
Spin-orbit splitting (input) = 0.02 eV
Low assumed leak, in-plane momentum = 8.4e-03
Low assumed leak, spin-orbit = 8.7e-06
Fast decay 5.0 1/nm:
  pure ratio: flat 43.4, rough 24.4
  pure weakening = 0.562
  leaky ratio: flat 31.8, rough 20.2
  leaky weakening, leak held fixed = 0.637
Fast decay 7.0 1/nm:
  pure ratio: flat 6442.7, rough 1229.5
  pure weakening = 0.191
  leaky ratio: flat 116.3, rough 108.0
  leaky weakening, leak held fixed = 0.929
success
```
